# The asymptotic nucleation delay from a coverage rate law: a numerical check

```python
"""
Result under test: for dtheta/dN = (p + k*theta)*(1 - theta), theta(0)=0,
and dh/dN = g*theta, the late thickness line is h = g*(N - delay),
with delay = ln(1 + k/p)/k, for p > 0 and k > -p.
N: cycles; theta: covered fraction; h: mean thickness; g: growth per cycle;
p: nucleation rate per cycle; k: coverage-assisted rate per cycle.
Corrections and a competing model of hemispherical islands are also tested.
"""
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.special import gamma


def delay_formula(p, k, theta0=0.0):
    if k == 0:
        return (1 - theta0) / p
    return np.log((p + k) / (p + k * theta0)) / k


def integrate_model(p, k, cycles, theta0=0.0, first_layer=0.0):
    """Return coverage and h/g; first_layer is h0/g in cycles."""
    def rates(_, state):
        theta = state[0]
        covering = (p + k * theta) * (1 - theta)
        return [covering, theta + first_layer * covering]
    result = solve_ivp(rates, (0, cycles), [theta0, 0.0],
                       method="DOP853", rtol=1e-11, atol=1e-13)
    assert result.success
    return result.y[:, -1]


def coverage_formula(p, k, cycles):
    growth = np.exp((p + k) * cycles)
    return p * (growth - 1) / (p * growth + k)


def thickness_formula(p, k, cycles):
    excess = np.log1p((k / p) * np.exp(-(p + k) * cycles)) / k
    return cycles - delay_formula(p, k) + excess


# Asymptotic delay from direct integration, including negative and zero k.
for p_test, k_test in [(2e-4, 0.15), (0.03, 0.2), (0.04, 0.0),
                       (0.05, -0.03)]:
    end = (35 + abs(np.log(p_test))) / (p_test + k_test)
    theta_end, height_end = integrate_model(p_test, k_test, end)
    assert abs(theta_end - 1) < 1e-8
    assert abs(end - height_end - delay_formula(p_test, k_test)) < 1e-6

# Coverage, thickness and the lag identity at finite cycle numbers.
for p_test, k_test in [(2e-4, 0.15), (0.03, 0.2), (0.05, -0.03)]:
    for cycles in [5.0, 30.0, 60.0]:
        theta_num, height_num = integrate_model(p_test, k_test, cycles)
        assert abs(theta_num - coverage_formula(p_test, k_test, cycles)) < 1e-8
        assert abs(height_num - thickness_formula(p_test, k_test, cycles)) < 1e-7
        lag = np.log1p(k_test * theta_num / p_test) / k_test
        assert abs(cycles - height_num - lag) < 1e-7

# Marginal case has a logarithmically growing lag; beyond it coverage stalls.
for cycles in [100.0, 2000.0]:
    _, height_num = integrate_model(0.02, -0.02, cycles)
    assert abs(cycles - height_num - np.log1p(0.02 * cycles) / 0.02) < 1e-5
theta_stall, _ = integrate_model(0.02, -0.05, 2000.0)
assert abs(theta_stall - 0.4) < 1e-8

# Worked parameters: rough, illustrative process values.
g = 0.1
p = 2e-4
k = 0.15
lattice = 0.57
theta0 = 0.01
first_layer = 1.0
film_cycles = 100.0
delay = delay_formula(p, k)
half_cycle = np.log(2 + k / p) / (p + k)
assert abs(integrate_model(p, k, half_cycle)[0] - 0.5) < 1e-8
theta_film, height_film = integrate_model(p, k, film_cycles)
excess_film = height_film - (film_cycles - delay)
late_excess = np.exp(-(p + k) * film_cycles) / p
assert abs(excess_film / late_excess - 1) < 1e-3

# Initial coverage and thickness deposited by covering.
end = 300.0
delay_defects = delay_formula(p, k, theta0)
_, height_num = integrate_model(p, k, end, theta0=theta0)
assert abs(end - height_num - delay_defects) < 1e-6
_, height_num = integrate_model(p, k, end, first_layer=first_layer)
delay_first = end - height_num
assert abs(delay_first - (delay - first_layer)) < 1e-6


# Whole cycles: explicit sum against the small-rate correction.
def discrete_delay(p_step, k_step):
    theta, total = 0.0, 0.0
    while 1 - theta > 1e-13:
        total += 1 - theta
        theta += (p_step + k_step * theta) * (1 - theta)
    return total


def discrete_estimate(p_step, k_step):
    base = delay_formula(p_step, k_step)
    return base + 0.5 * (p_step + k_step) * base - 0.5


for scale, tolerance in [(1.0, 0.3), (1 / 8, 0.05), (1 / 64, 0.006)]:
    # Neglected terms are proportional to the rates at leading order.
    error = (discrete_delay(p * scale, k * scale)
             - discrete_estimate(p * scale, k * scale))
    assert abs(error) < tolerance
delay_discrete = discrete_delay(p, k)
delay_discrete_estimate = discrete_estimate(p, k)

# A finite fitting window and local tangents underestimate the delay.
fit_start, fit_end = 50, 100
fit_cycles = np.arange(fit_start, fit_end + 1)
fit_heights = np.array([integrate_model(p, k, float(n))[1]
                        for n in fit_cycles])
fit_slope, fit_offset = np.polyfit(fit_cycles, fit_heights, 1)
delay_fit = -fit_offset / fit_slope
assert fit_slope < 1 and delay_fit < delay
tangent_cycles = np.array([20.0, 35.0, 50.0, 65.0, 80.0])
tangent_data = np.array([integrate_model(p, k, n) for n in tangent_cycles])
intercepts = tangent_cycles - tangent_data[:, 1] / tangent_data[:, 0]
assert np.all(np.diff(intercepts) > 0) and np.all(intercepts < delay)

# Hemispherical islands, with one possible nucleus per Ge(001) surface atom.
site_density = 2 / lattice**2
nucleation_rate = p * site_density
strength = np.pi * nucleation_rate * g**2


def dome_lag(cycles):
    return quad(lambda w: np.exp(-strength * (cycles * w**2 - 2 * w**3 / 3)),
                0, cycles, epsabs=1e-10, epsrel=1e-10, limit=200)[0]


dome_half = (3 * np.log(2) / strength) ** (1 / 3)
rng = np.random.default_rng(4821)


def simulate_domes(cycles, repeats=300, points=250, box=40.0):
    """Periodic random nuclei; return means and errors of h/g and coverage."""
    assert box > 2 * g * cycles
    samples = []
    for _ in range(repeats):
        count = rng.poisson(nucleation_rate * box**2 * cycles)
        nuclei = rng.random((count, 2)) * box
        ages = rng.random(count) * cycles
        probes = rng.random((points, 2)) * box
        squared = np.zeros((points, count))
        for axis in range(2):
            gap = np.abs(probes[:, axis, None] - nuclei[None, :, axis])
            gap = np.minimum(gap, box - gap)
            squared += gap**2
        top = np.max(ages[None, :]**2 - squared / g**2, axis=1, initial=0.0)
        samples.append([np.mean(np.sqrt(top)), np.mean(top > 0)])
    samples = np.array(samples)
    return samples.mean(axis=0), samples.std(axis=0, ddof=1) / np.sqrt(repeats)


simulation = {}
for cycles in [dome_half, 60.0, 150.0]:
    mean, error = simulate_domes(cycles)
    simulation[cycles] = (cycles - mean[0], error[0])
    # Five standard errors allow for sampling noise.
    assert error[0] < 0.5
    assert abs(cycles - mean[0] - dome_lag(cycles)) < 5 * error[0]
    if cycles == dome_half:
        assert abs(mean[1] - 0.5) < 5 * error[1]

long_cycles = 1e5
long_limit = 1 / (2 * g * np.sqrt(nucleation_rate * long_cycles))
long_lag = quad(lambda w: np.exp(-strength * (long_cycles * w**2
                                             - 2 * w**3 / 3)),
                0, 20 * long_limit, epsabs=1e-11)[0]
assert abs(long_lag / long_limit - 1) < 0.01

vertical_delay = quad(lambda n: np.exp(-strength * n**3 / 3), 0, 300,
                      epsabs=1e-10, limit=200)[0]
vertical_formula = gamma(4 / 3) * (3 / strength) ** (1 / 3)
assert abs(vertical_delay - vertical_formula) < 1e-6
rate_cycles = np.arange(10.0, 151.0)
dome_rates = np.array([1 - (dome_lag(n + 0.05) - dome_lag(n - 0.05)) / 0.1
                       for n in rate_cycles])
peak = int(np.argmax(dome_rates))
assert dome_rates[peak] > 1
assert dome_lag(150.0) < dome_lag(60.0) < vertical_delay

print(f"growth per cycle g: {g:.2f} nm/cycle")
print(f"nucleation rate p: {p:.4f} per cycle")
print(f"coverage-assisted rate k: {k:.2f} per cycle")
print(f"ratio k/p: {k / p:.0f}")
print(f"ln(1+k/p): {np.log1p(k / p):.4f}")
print(f"asymptotic delay: {delay:.2f} cycles")
print(f"missing thickness: {g * delay:.2f} nm")
print(f"half coverage reached: {half_cycle:.2f} cycles")
print(f"film example length: {film_cycles:.0f} cycles")
print(f"thickness without delay: {g * film_cycles:.2f} nm")
print(f"film thickness: {g * height_film:.2f} nm")
print(f"uncovered fraction then: {1 - theta_film:.2e}")
print(f"height above asymptote then: {g * excess_film:.2e} nm")
print(f"delay with p ten times larger: {delay_formula(10*p, k):.2f} cycles")
print(f"initial defect coverage: {theta0:.2f}")
print(f"delay with initial defects: {delay_defects:.2f} cycles")
print(f"first-layer thickness: {g * first_layer:.2f} nm")
print(f"delay with first-layer thickness: {delay_first:.2f} cycles")
print(f"whole-cycle delay, explicit sum: {delay_discrete:.2f} cycles")
print(f"whole-cycle delay, estimate: {delay_discrete_estimate:.2f} cycles")
print(f"fit window start: {fit_start} cycles")
print(f"fit window end: {fit_end} cycles")
print(f"fitted slope divided by g: {fit_slope:.4f}")
print(f"fitted delay: {delay_fit:.2f} cycles")
print(f"tangent intercept at cycle 50: {intercepts[2]:.2f} cycles")
print(f"tangent intercept at cycle 80: {intercepts[4]:.2f} cycles")
print(f"rough Ge lattice constant: {lattice:.2f} nm")
print(f"Ge(001) site density: {site_density:.2f} per nm2")
print(f"nucleation rate per area J: {nucleation_rate:.3e} per nm2 per cycle")
print(f"island half coverage: {dome_half:.2f} cycles")
print(f"island coverage, vertical-only delay: {vertical_delay:.2f} cycles")
for cycles in [60.0, 150.0]:
    lag_mc, error_mc = simulation[cycles]
    print(f"hemisphere lag at cycle {cycles:.0f}: {dome_lag(cycles):.2f} cycles")
    print(f"  simulated lag: {lag_mc:.2f} cycles")
    print(f"  simulation standard error: {error_mc:.2f} cycles")
print(f"peak hemisphere growth rate / g: {dome_rates[peak]:.3f}")
print(f"peak hemisphere growth at: {rate_cycles[peak]:.0f} cycles")
print("verified")
```

Printed output:

```
growth per cycle g: 0.10 nm/cycle
nucleation rate p: 0.0002 per cycle
coverage-assisted rate k: 0.15 per cycle
ratio k/p: 750
ln(1+k/p): 6.6214
asymptotic delay: 44.14 cycles
missing thickness: 4.41 nm
half coverage reached: 44.09 cycles
film example length: 100 cycles
thickness without delay: 10.00 nm
film thickness: 5.59 nm
uncovered fraction then: 2.25e-04
height above asymptote then: 1.50e-04 nm
delay with p ten times larger: 28.87 cycles
initial defect coverage: 0.01
delay with initial defects: 29.88 cycles
first-layer thickness: 0.10 nm
delay with first-layer thickness: 43.14 cycles
whole-cycle delay, explicit sum: 46.92 cycles
whole-cycle delay, estimate: 46.96 cycles
fit window start: 50 cycles
fit window end: 100 cycles
fitted slope divided by g: 0.9701
fitted delay: 42.83 cycles
tangent intercept at cycle 50: 38.50 cycles
tangent intercept at cycle 80: 43.95 cycles
rough Ge lattice constant: 0.57 nm
Ge(001) site density: 6.16 per nm2
nucleation rate per area J: 1.231e-03 per nm2 per cycle
island half coverage: 37.74 cycles
island coverage, vertical-only delay: 38.08 cycles
hemisphere lag at cycle 60: 22.81 cycles
  simulated lag: 22.94 cycles
  simulation standard error: 0.16 cycles
hemisphere lag at cycle 150: 12.06 cycles
  simulated lag: 12.17 cycles
  simulation standard error: 0.09 cycles
peak hemisphere growth rate / g: 1.331
peak hemisphere growth at: 57 cycles
verified
```
